# Gated perimeter of three nanosheets and two trigate fins: a numerical check

```python
"""Gated perimeter of nanosheets and trigate fins.
Result under test: N sheets (width w, thickness s) have perimeter 2N(w+s);
M fins (gated height H, width W, base ungated) have perimeter M(2H+W).
A square corner under one dielectric of thickness t adds an effective
width t*(1-2*ln(2)/pi). Lengths are in nm, energies in eV.
Further estimates size transport, confinement, filling and tunnelling.
Material parameters are rough typical values; the channel is a model.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

KIN = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18   # eV nm^2
EPS = sc.epsilon_0 / sc.e * 1e-9                # electrons/(V nm)


def gated_faces(grid):
    """Lengths of horizontal and vertical body-gate faces, 1 nm pixels.
    Pixel labels: 0 gate side, 1 body, 2 isolation."""
    def count(a, b):
        return int(np.sum(((a == 1) & (b == 0)) | ((a == 0) & (b == 1))))
    return (count(grid[1:], grid[:-1]),
            count(grid[:, 1:], grid[:, :-1]))


def sheet_map(number, width, thick, gap=10):
    grid = np.zeros((number * (thick + gap) + gap, width + 20), int)
    for i in range(number):
        y = gap + i * (thick + gap)
        grid[y:y + thick, 10:10 + width] = 1
    return grid


def fin_map(number, height, width, pitch):
    grid = np.zeros((height + 20, number * pitch + 20), int)
    grid[:10] = 2
    for i in range(number):
        x = 10 + i * pitch
        grid[:10 + height, x:x + width] = 1
    return grid


def laplace_width(a, b, layers, h):
    """Effective gated width of one corner with arms a and b.
    Inner conductor at 1, gate at 0, no flux through the arm ends."""
    total = sum(t for t, k in layers)
    nx, ny = round((a + total) / h), round((b + total) / h)
    ia, ib = round(a / h), round(b / h)
    x = (np.arange(nx) + 0.5) * h
    y = (np.arange(ny) + 0.5) * h
    depth = np.maximum(x[:, None] - a, y[None, :] - b)
    kap = np.full((nx, ny), float(layers[-1][1]))
    edge = total
    for t, k in reversed(layers):
        kap[depth < edge] = k
        edge -= t
    py = np.pad(kap, ((0, 0), (1, 1)))
    px = np.pad(kap, ((1, 1), (0, 0)))
    gx = 0.5 * (py[:, 1:] + py[:, :-1])
    gy = 0.5 * (px[1:] + px[:-1])
    ids = np.arange((nx + 1) * (ny + 1)).reshape(nx + 1, ny + 1)
    p = np.concatenate([ids[:-1].ravel(), ids[:, :-1].ravel()])
    q = np.concatenate([ids[1:].ravel(), ids[:, 1:].ravel()])
    g = np.concatenate([gx.ravel(), gy.ravel()])
    mat = coo_matrix((np.concatenate([g, g, -g, -g]),
                      (np.concatenate([p, q, p, q]),
                       np.concatenate([p, q, q, p]))),
                     shape=(ids.size, ids.size)).tocsr()
    v = np.zeros((nx + 1, ny + 1))
    v[:ia + 1, :ib + 1] = 1
    fixed = v > 0
    fixed[-1] = True
    fixed[:, -1] = True
    v = v.ravel()
    free = np.flatnonzero(~fixed.ravel())
    rhs = -(mat @ v)[free]
    v[free] = spsolve(mat[free][:, free].tocsc(), rhs)
    capacitance = np.sum(g * (v[p] - v[q])**2)
    width = capacitance * sum(t / k for t, k in layers)
    return width, v.reshape(nx + 1, ny + 1)


def refined_width(a, b, layers):
    """Remove the leading h^(4/3) error of a sharp conductor corner."""
    coarse, _ = laplace_width(a, b, layers, 0.1)
    fine, v = laplace_width(a, b, layers, 0.05)
    return fine + (fine - coarse) / (2**(4 / 3) - 1), v


# Geometry, with a second case to check the general formulas
N, w, s = 3, 30, 5
M, H, W, pitch = 2, 50, 6, 26
for ns, ws, ts, nf, hf, wf in [(N, w, s, M, H, W),
                               (2, 20, 4, 3, 40, 7)]:
    assert sum(gated_faces(sheet_map(ns, ws, ts))) == 2 * ns * (ws + ts)
    assert sum(gated_faces(fin_map(nf, hf, wf, pitch))) \
        == nf * (2 * hf + wf)
hs, vs = gated_faces(sheet_map(N, w, s))
hf, vf = gated_faces(fin_map(M, H, W, pitch))
Ps, Pf = hs + vs, hf + vf
equal_width = Pf / (2 * N) - s
equal_pitch = Pf * w / Ps - W

# Corner formula against a Laplace solution
t_test = 2.0
corner_formula = t_test * (1 - 2 * np.log(2) / np.pi)
uniform, _ = refined_width(8, 8, [(t_test, 1.0)])
corner_numeric = uniform - 16
assert abs(corner_numeric - corner_formula) < 0.01

# Layered gate dielectric: interfacial oxide, then HfO2
t_il, k_il, t_hf, k_hf = 0.6, 3.9, 2.0, 20.0
layers = [(t_il, k_il), (t_hf, k_hf)]
assert min(10, pitch - W) > 2 * (t_il + t_hf)
quarter, v_sheet = refined_width(w / 2, s / 2, layers)
half, _ = refined_width(W / 2, H, layers)
add_sheet = quarter - (w + s) / 2
add_fin = half - (W / 2 + H)
# Short arms let neighbouring corners interact slightly.
assert abs(add_sheet - add_fin) < 0.03
Ws, Wf = 4 * N * quarter, 2 * M * half

# Charge and fields, the latter checked far from the corner
V = 0.4
series = sum(t / k for t, k in layers)
density = EPS * V / series                     # electrons/nm^2
field_il = V / (k_il * series) * 10            # MV/cm
field_hf = V / (k_hf * series) * 10
num_hf = v_sheet[0, -2] * V / 0.05 * 10
ib = round(s / 2 / 0.05)
num_il = (1 - v_sheet[0, ib + 1]) * V / 0.05 * 10
assert abs(num_hf / field_hf - 1) < 0.01
assert abs(num_il / field_il - 1) < 0.01
break_il, break_hf = 10.0, 4.0

# Rounded corners: compare geometric loss with a polygonal arc
radius = 1.0
loss = (2 - np.pi / 2) * radius
angle = np.linspace(0, np.pi / 2, 2001)
arc = np.sum(np.hypot(np.diff(radius * np.cos(angle)),
                      np.diff(radius * np.sin(angle))))
assert abs(2 * radius - arc - loss) < 1e-6

# Mobility of vertical faces relative to horizontal faces
def current_ratio(rho):
    return (hs + rho * vs) / (hf + rho * vf)


equal_rho = (hs - hf) / (vf - vs)
assert abs(brentq(lambda r: current_ratio(r) - 1, 0.1, 5)
           - equal_rho) < 1e-9

# Confinement levels against diagonalization
heavy, light = 0.9, 0.2


def box_level(mass, length, j=1):
    return KIN * (np.pi * j / length)**2 / mass


for mass in (heavy, light):
    for length in (s, W):
        points = 500
        step = length / (points + 1)
        unit = KIN / mass / step**2
        level = eigh_tridiagonal(np.full(points, 2 * unit),
                                 np.full(points - 1, -unit),
                                 select='i', select_range=(0, 0),
                                 eigvals_only=True)[0]
        assert abs(level / box_level(mass, length) - 1) < 1e-4
shift_heavy = box_level(heavy, s) - box_level(heavy, W)
shift_light = box_level(light, s) - box_level(light, W)

# Filling of a flat well. Band bending is left out; it uses up gate
# voltage, so the charge kept here is well above a self-consistent value.
# Valleys: degeneracy, confinement mass, two in-plane masses
valleys = [(2, heavy, light, light), (4, light, heavy, light)]


def filling(ef, length):
    base = box_level(heavy, length)
    total = 0.0
    for g, mz, mx, my in valleys:
        dos = g * np.sqrt(mx * my) / (2 * np.pi * KIN)
        for j in range(1, 12):
            total += dos * max(0, ef + base - box_level(mz, length, j))
    return total


def counted_filling(ef, length, side=400):
    """Count spin states on a periodic in-plane momentum lattice."""
    k = 2 * np.pi / side * np.arange(-200, 201)
    base = box_level(heavy, length)
    number = 0
    for g, mz, mx, my in valleys:
        plane = KIN * (k[:, None]**2 / mx + k[None, :]**2 / my)
        for j in range(1, 12):
            room = ef + base - box_level(mz, length, j)
            number += 2 * g * np.sum(plane < room)
    return number / side**2


fermi, kept = [], []
for length in (s, W):
    ef = brentq(lambda e: e + filling(e, length) * series / (2 * EPS) - V,
                0, V)
    # Finite momentum spacing leaves boundary-counting noise.
    assert abs(counted_filling(ef, length) / filling(ef, length) - 1) < 0.02
    fermi.append(ef)
    kept.append(filling(ef, length) / (2 * density))

# Tunnelling at one energy through a flat two-layer barrier
energy = 0.05
u_il, m_il, u_hf, m_hf = 3.0, 0.5, 1.5, 0.2
metal_depth = 5.0


def transmission(hf_thickness):
    matrix = np.eye(2)
    for d, u, m in [(t_il, u_il, m_il), (hf_thickness, u_hf, m_hf)]:
        q = np.sqrt(m * (u - energy) / KIN)
        c, sh = np.cosh(q * d), np.sinh(q * d)
        matrix = np.array([[c, m / q * sh], [q / m * sh, c]]) @ matrix
    p1 = np.sqrt(energy / (KIN * heavy))
    p2 = np.sqrt((energy + metal_depth) / KIN)
    incoming = matrix @ np.array([1, 1j * p1])
    reflected = matrix @ np.array([1, -1j * p1])
    system = np.array([[-reflected[0], 1], [-reflected[1], 1j * p2]])
    r, t = np.linalg.solve(system, incoming)
    result = p2 / p1 * abs(t)**2
    assert abs(abs(r)**2 + result - 1) < 1e-8
    return result


tunnel = transmission(t_hf)
decay = 2 * np.sqrt(m_hf * (u_hf - energy) / KIN)
slope = -np.log(transmission(t_hf + 0.5) / tunnel) / 0.5
assert abs(slope / decay - 1) < 0.01


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())


print(f'Sheets: {N}, width {w} nm, thickness {s} nm')
print(f'Fins: {M}, height {H} nm, width {W} nm, pitch {pitch} nm')
print(f'One sheet, one fin perimeter: {Ps/N:.0f}, {Pf/M:.0f} nm')
print(f'Sheet horizontal, vertical faces: {hs}, {vs} nm')
print(f'Fin horizontal, vertical faces: {hf}, {vf} nm')
print(f'Total sheet perimeter: {Ps} nm = {10*Ps} angstrom')
print(f'Total fin perimeter: {Pf} nm = {10*Pf} angstrom')
show('Fin minus sheet perimeter', Pf - Ps, 'nm')
show('Sheet/fin perimeter ratio', Ps / Pf)
show('Fin lead relative to sheets', 100 * (Pf / Ps - 1), '%', 3)
show('Sheet width for equality', equal_width, 'nm')
show('Outer width of fin pair', pitch + W, 'nm')
show('Sheet perimeter/outer width', Ps / w)
show('Fin perimeter/outer width', Pf / (pitch + W))
show('Fin pitch for equal density', equal_pitch, 'nm')
print(f'Interfacial oxide: {t_il} nm, relative permittivity {k_il}')
print(f'HfO2: {t_hf} nm, relative permittivity {k_hf}')
show('Equivalent oxide thickness', k_il * series, 'nm', 3)
show('Overdrive', V, 'V')
show('Ideal electrons per face area', density * 1e14, 'cm^-2', 3)
show('Ideal sheet electrons/length', density * Ps, 'nm^-1', 4)
show('Ideal fin electrons/length', density * Pf, 'nm^-1', 4)
show('Uniform test dielectric thickness', t_test, 'nm')
show('Uniform corner width, formula', corner_formula, 'nm')
show('Uniform corner width, Laplace', corner_numeric, 'nm')
show('Layered corner width, sheet', add_sheet, 'nm', 3)
show('Layered corner width, fin', add_fin, 'nm', 3)
show('Corner width needed to reverse order', (Pf - Ps) / 8, 'nm')
show('Sheet effective electrical width', Ws, 'nm')
show('Fin effective electrical width', Wf, 'nm')
show('Sheet/fin electrical width ratio', Ws / Wf)
show('Corner radius', radius, 'nm')
show('Rounded sheet perimeter', Ps - 12 * loss, 'nm')
show('Rounded fin perimeter', Pf - 4 * loss, 'nm')
show('Low-field current ratio, vertical mobility x0.5', current_ratio(0.5))
show('Low-field current ratio, vertical mobility x2', current_ratio(2))
show('Mobility ratio for equal current', equal_rho)
print(f'Channel masses: {heavy}, {light} electron masses')
print(f'Heavy-mass level, 5 and 6 nm: {box_level(heavy,s):.4f}, '
      f'{box_level(heavy,W):.4f} eV')
show('Thin-side level difference, heavy mass', shift_heavy, 'eV', 3)
show('Thin-side level difference, light mass', shift_light, 'eV', 3)
print(f'Flat-well Fermi energy, sheet and fin: {fermi[0]:.4f}, {fermi[1]:.4f} eV')
print(f'Charge kept without band bending, sheet and fin: {kept[0]:.3f}, {kept[1]:.3f}')
show('Sheet/fin charge without band bending', Ps * kept[0] / (Pf * kept[1]))
for temperature in (300, 400):
    show(f'kT at {temperature} K', sc.k * temperature / sc.e, 'eV', 3)
print(f'Interfacial field, rough limit: {field_il:.2f}, {break_il} MV/cm')
print(f'HfO2 field, rough limit: {field_hf:.2f}, {break_hf} MV/cm')
print(f'Interfacial barrier, mass: {u_il} eV, {m_il} electron masses')
print(f'HfO2 barrier, mass: {u_hf} eV, {m_hf} electron masses')
print(f'Electron energy, metal depth: {energy}, {metal_depth} eV')
show('Flat-barrier tunnelling transmission', tunnel, '', 2)
print('success')
```

Printed output:

```
Sheets: 3, width 30 nm, thickness 5 nm
Fins: 2, height 50 nm, width 6 nm, pitch 26 nm
One sheet, one fin perimeter: 70, 106 nm
Sheet horizontal, vertical faces: 180, 30 nm
Fin horizontal, vertical faces: 12, 200 nm
Total sheet perimeter: 210 nm = 2100 angstrom
Total fin perimeter: 212 nm = 2120 angstrom
Fin minus sheet perimeter: 2 nm
Sheet/fin perimeter ratio: 0.9906
Fin lead relative to sheets: 0.952 %
Sheet width for equality: 30.33 nm
Outer width of fin pair: 32 nm
Sheet perimeter/outer width: 7
Fin perimeter/outer width: 6.625
Fin pitch for equal density: 24.29 nm
Interfacial oxide: 0.6 nm, relative permittivity 3.9
HfO2: 2.0 nm, relative permittivity 20.0
Equivalent oxide thickness: 0.99 nm
Overdrive: 0.4 V
Ideal electrons per face area: 8.71e+12 cm^-2
Ideal sheet electrons/length: 18.29 nm^-1
Ideal fin electrons/length: 18.46 nm^-1
Uniform test dielectric thickness: 2 nm
Uniform corner width, formula: 1.117 nm
Uniform corner width, Laplace: 1.117 nm
Layered corner width, sheet: 0.799 nm
Layered corner width, fin: 0.8 nm
Corner width needed to reverse order: 0.25 nm
Sheet effective electrical width: 219.6 nm
Fin effective electrical width: 215.2 nm
Sheet/fin electrical width ratio: 1.02
Corner radius: 1 nm
Rounded sheet perimeter: 204.8 nm
Rounded fin perimeter: 210.3 nm
Low-field current ratio, vertical mobility x0.5: 1.741
Low-field current ratio, vertical mobility x2: 0.5825
Mobility ratio for equal current: 0.9882
Channel masses: 0.9, 0.2 electron masses
Heavy-mass level, 5 and 6 nm: 0.0167, 0.0116 eV
Thin-side level difference, heavy mass: 0.00511 eV
Thin-side level difference, light mass: 0.023 eV
Flat-well Fermi energy, sheet and fin: 0.0619, 0.0479 eV
Charge kept without band bending, sheet and fin: 0.845, 0.880
Sheet/fin charge without band bending: 0.9511
kT at 300 K: 0.0259 eV
kT at 400 K: 0.0345 eV
Interfacial field, rough limit: 4.04, 10.0 MV/cm
HfO2 field, rough limit: 0.79, 4.0 MV/cm
Interfacial barrier, mass: 3.0 eV, 0.5 electron masses
HfO2 barrier, mass: 1.5 eV, 0.2 electron masses
Electron energy, metal depth: 0.05, 5.0 eV
Flat-barrier tunnelling transmission: 7e-09
success
```
